\section*{Concentration-Dependent Diffusivity from an Exponential Constant-Source Profile}

\section{Problem}

A dopant enters a thick semiconductor wafer through its surface at $x=0$. The surface concentration is held at $C_s$, and the wafer contains none of this dopant at time $t=0$. At every later time the profile is
\begin{equation}
C(x,t)=C_s\,e^{-x/L(t)},\qquad L(t)=a\sqrt t ,
\label{eq:profile}
\end{equation}
where $a$ is a constant with units of length divided by the square root of time. The wafer is treated as the half-space $x>0$. The diffusivity $D$ is assumed to depend on position and time through the local concentration alone, so that
\begin{equation}
\frac{\partial C}{\partial t}=\frac{\partial}{\partial x}\left(D(C)\frac{\partial C}{\partial x}\right),
\qquad J=-D(C)\frac{\partial C}{\partial x}.
\label{eq:diffusion}
\end{equation}
The flux $J$ is positive when dopant moves into the wafer. No dopant enters or leaves at infinite depth: $J\to0$ as $x\to\infty$.

\begin{enumerate}
\item Estimate by scaling how large $D$ is near the surface and deep in the tail.
\item Find $D(C)$, and say what makes the answer unique.
\item Take $C_s=10^{18}$ cm$^{-3}$, $L=80$ nm after $t=1800$ s at 1000~$^\circ$C, and a uniform background of opposite type, $C_B=10^{15}$ cm$^{-3}$. Find $D$ at each decade of concentration, the dose and the junction depth. Compare the junction with that of a constant-$D$ profile having the same $C_s$, dose and time.
\item A fresh, undoped wafer of the same material is now doped with its surface held at $C_s/10$. Is the profile still exponential?
\end{enumerate}

\section{First estimate by scaling}

Near the surface the profile has one length, $L$, and one time, $t$. Diffusion over a length $L$ in a time $t$ needs
\begin{equation}
D\sim\frac{L^2}{t}=a^2 .
\end{equation}

In the tail, where $x\gg L$, a second length matters. A given concentration has travelled a distance $x$, while the profile there still falls over the shorter length $L$. Treat this part as a front moving rigidly at speed $v\sim x/t$. The dopant flux needed to advance it is $vC$, and diffusion supplies $DC/L$. Equating the two gives
\begin{equation}
D\sim vL\sim\frac{xL}{t}=\frac{L^2}{t}\,\frac{x}{L}=a^2\ln\frac{C_s}{C},
\end{equation}
since \eqref{eq:profile} means $x/L=\ln(C_s/C)$. The two estimates meet at $x=L$ and can be joined as
\begin{equation}
D_{\rm est}=a^2\max\left(1,\ln\frac{C_s}{C}\right).
\label{eq:estimate}
\end{equation}
The estimate already says that the dilute tail must diffuse faster than the surface region. It leaves numerical factors open.

\section{Exact solution}

\subsection{Reduction to one variable}

The profile depends on $x$ and $t$ through $\eta=x/\sqrt t$ alone. The derivatives of $\eta$ are
\begin{equation}
\frac{\partial\eta}{\partial t}=-\frac{x}{2t^{3/2}}=-\frac{\eta}{2t},
\qquad
\frac{\partial\eta}{\partial x}=\frac1{\sqrt t}.
\end{equation}
The left side of \eqref{eq:diffusion} becomes $-(\eta/2t)\,dC/d\eta$. On the right, each of the two $x$ derivatives brings a factor $1/\sqrt t$. Multiplying both sides by $t$ leaves
\begin{equation}
-\frac{\eta}{2}\frac{dC}{d\eta}=\frac{d}{d\eta}\left(D\frac{dC}{d\eta}\right).
\label{eq:boltzmann}
\end{equation}

Integrate from a chosen $\eta$ to infinity. Because $J=-(D/\sqrt t)\,dC/d\eta$ vanishes at infinite depth, the upper limit on the right contributes nothing:
\begin{equation}
-\frac12\int_\eta^\infty \eta'\frac{dC}{d\eta'}\,d\eta'=-D\frac{dC}{d\eta}.
\end{equation}
Change the integration variable to concentration. As $\eta'$ runs from $\eta$ to infinity, $C'$ runs from $C$ to 0, and reversing the limits changes the sign. The left side is therefore $+\frac12\int_0^C\eta\,dC'$, and
\begin{equation}
D(C)=-\frac12\,\frac{d\eta}{dC}\int_0^C\eta(C')\,dC'.
\label{eq:matano}
\end{equation}

\subsection{Inserting the exponential}

From \eqref{eq:profile}, $\eta=a\ln(C_s/C)$ and $d\eta/dC=-a/C$. Integration by parts gives
\begin{align}
\int_0^C\eta\,dC'
&=a\int_0^C\ln\frac{C_s}{C'}\,dC'\notag\\
&=a\left[C'\ln\frac{C_s}{C'}\right]_0^C+a\int_0^C dC'
=aC\left(\ln\frac{C_s}{C}+1\right).
\end{align}
The boundary term vanishes at the lower limit because $C'\ln(C_s/C')\to0$ as $C'\to0$. In the last integral, the derivative of the logarithm, $-1/C'$, has cancelled the factor $C'$. Substitution in \eqref{eq:matano} yields
\begin{equation}
\boxed{D(C)=\frac{a^2}{2}\left(1+\ln\frac{C_s}{C}\right)},\qquad 0<C\le C_s .
\label{eq:result}
\end{equation}
Since $dD/d\ln C=-a^2/2$, the diffusivity increases as the concentration falls. Its smallest value, $a^2/2$, is at the surface, and every decade of dilution adds $(a^2/2)\ln10$.

\subsection{Check by substitution}

On the profile, $D=(a^2/2)(1+x/L)$ and $-\partial C/\partial x=C/L$. With $a^2=L^2/t$, the flux is
\begin{equation}
J=\frac{C_sL}{2t}\left(1+\frac xL\right)e^{-x/L}.
\label{eq:flux}
\end{equation}
It vanishes at infinite depth, although $D$ grows there, because the exponential outweighs the linear factor. Its derivative follows from
\begin{equation}
\frac{\partial}{\partial x}\left[\left(1+\frac xL\right)e^{-x/L}\right]
=\left[\frac1L-\frac1L\left(1+\frac xL\right)\right]e^{-x/L}
=-\frac{x}{L^2}e^{-x/L}.
\end{equation}
Hence $-\partial J/\partial x=C_sx\,e^{-x/L}/(2tL)$. For the other side of the equation, $dL/dt=L/(2t)$, so
\begin{equation}
\frac{\partial C}{\partial t}=C\,\frac{x}{L^2}\frac{dL}{dt}=\frac{x}{2tL}\,C .
\end{equation}
The two sides agree.

The gradient of $D$ matters in this balance. Expanding the right side of \eqref{eq:diffusion} gives
\begin{equation}
\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial x^2}
+\frac{dD}{dC}\left(\frac{\partial C}{\partial x}\right)^2
=\left(D-\frac{a^2}{2}\right)\frac{C}{L^2},
\end{equation}
because $dD/dC=-a^2/(2C)$ and $(\partial C/\partial x)^2=C^2/L^2$. Dividing $\partial C/\partial t$ by $\partial^2C/\partial x^2=C/L^2$ would thus return $D-a^2/2=(a^2/2)\ln(C_s/C)$. That quotient vanishes at the surface, where dopant must in fact enter.

\subsection{What makes the answer unique}

Without the condition at infinite depth, the integration of \eqref{eq:boltzmann} leaves a constant. The general diffusivity is
\begin{equation}
D_K(C)=\frac{a^2}{2}\left(1+\ln\frac{C_s}{C}\right)+K\frac{C_s}{C}.
\end{equation}
The extra term carries the flux $K(C_s/C)(C/L)=KC_s/L$. This is the same at all depths, so it changes no concentration and cannot be seen in the profile. For $K>0$ it describes dopant drained away at infinite depth, which the problem excludes. For $K<0$ the term $C_s/C$ eventually outweighs the logarithm and makes $D_K$ negative in the dilute tail. Thus $K=0$.

There is a further ambiguity if the assumption $D=D(C)$ is dropped. The profile and the condition at depth fix the values $D=(a^2/2)(1+x/L)$ at each place and time. A diffusivity that depended explicitly on $x/\sqrt t$, and not on concentration, would produce the same data. Changing the surface concentration separates the two possibilities, as shown in Section~\ref{sec:lower}.

\section{The numerical case}

\subsection{Diffusivity, dose and junction}

With $L=80$ nm $=8.0\times10^{-6}$ cm,
\begin{align}
a&=\frac{8.0\times10^{-6}\ {\rm cm}}{\sqrt{1800\ {\rm s}}}
=1.89\times10^{-7}\ {\rm cm\,s^{-1/2}},\\
\frac{a^2}{2}&=\frac{(8.0\times10^{-6}\ {\rm cm})^2}{2\times1800\ {\rm s}}
=1.78\times10^{-14}\ {\rm cm^2/s}.
\end{align}
Each decade of dilution adds $4.09\times10^{-14}$ cm$^2$/s. The table gives the exact result and the estimate \eqref{eq:estimate}, both in units of $10^{-14}$ cm$^2$/s.

\begin{center}
\begin{tabular}{ccccc}
$C$ (cm$^{-3}$) & $x$ (nm) & $D$ & $D_{\rm est}$ & $D_{\rm est}/D$\\
\hline
$10^{18}$ & 0 & 1.78 & 3.56 & 2.00\\
$10^{17}$ & 184 & 5.87 & 8.19 & 1.39\\
$10^{16}$ & 368 & 9.96 & 16.4 & 1.64\\
$10^{15}$ & 553 & 14.1 & 24.6 & 1.75
\end{tabular}
\end{center}

The junction lies where $C=C_B$:
\begin{equation}
x_j=L\ln\frac{C_s}{C_B}=80\ {\rm nm}\times\ln10^3=553\ {\rm nm}.
\end{equation}
The dose is the area under the profile,
\begin{equation}
Q=\int_0^\infty C\,dx=C_sL=8.0\times10^{12}\ {\rm cm^{-2}}.
\end{equation}
It grows at the rate $dQ/dt=C_sL/(2t)=2.22\times10^9$ cm$^{-2}$s$^{-1}$ at the end of the anneal. This equals the surface flux from \eqref{eq:flux}, as conservation requires.

Equation \eqref{eq:diffusion} was also solved numerically with the law \eqref{eq:result}, starting from an empty wafer and not from an exponential. Because the law is infinite at $C=0$, $10^{-12}$ was added to $C/C_s$ inside the logarithm. The exponential emerged: down to a depth of $9L$, $\ln C$ differed from its expected value by at most 0.0016. The junction came out at 552.7 nm, and halving the mesh spacing from 4 to 2 nm had moved it by 0.24 nm.

\subsection{Constant diffusivity at equal dose}

For a constant diffusivity $D_0$ the constant-source solution is $C_s\,{\rm erfc}(x/2\sqrt{D_0t})$. Since $\int_0^\infty{\rm erfc}(u)\,du=1/\sqrt\pi$, its dose is $2C_s\sqrt{D_0t/\pi}$. Setting this equal to $C_sL$ and squaring gives
\begin{equation}
\frac{4D_0t}{\pi}=L^2,\qquad
D_0=\frac{\pi a^2}{4}=2.79\times10^{-14}\ {\rm cm^2/s}.
\end{equation}
Then $2\sqrt{D_0t}=\sqrt\pi\,L$, and the junction is at
\begin{equation}
x_{j,0}=\sqrt\pi\,L\;{\rm erfc}^{-1}(10^{-3})=330\ {\rm nm}.
\end{equation}
At fixed surface concentration, dose, time and background, the logarithmic law puts the junction 1.7 times deeper. The constant-$D$ tail falls essentially as a Gaussian. To keep the tail exponential while its decay length grows as $\sqrt t$, $D$ must grow with depth.

\subsection{A lower surface concentration}
\label{sec:lower}

The $C_s$ in \eqref{eq:result} has become a fixed constant of the material law. Let the new surface value be $C_s'=C_s/10$. The same law then reads
\begin{equation}
D=\frac{a^2}{2}\left(1+\ln10+\ln\frac{C_s'}{C}\right).
\end{equation}
Suppose the new profile were $C_s'\exp(-x/b\sqrt t)$. The derivation above would require $D=(b^2/2)[1+\ln(C_s'/C)]$. Matching the coefficients of $\ln C$ gives $b=a$, but the constants $1+\ln10$ and 1 then disagree. The profile cannot be exponential.

The numerical solution shows the departure. The mean decay length is 157 nm between the surface and $0.8C_s'$, and 89 nm between $0.02C_s'$ and $0.005C_s'$. With the original surface value, both are 80 nm. A balance at the surface links the decay length there to the dose. For any profile that depends on $x/\sqrt t$, the dose grows as $\sqrt t$, so the surface flux is $Q'/(2t)$. Write $\ell_0$ for the decay length at the surface and $Q'=C_s'\bar\ell$. Then
\begin{equation}
\frac{D(C_s')C_s'}{\ell_0}=\frac{C_s'\bar\ell}{2t},
\qquad
\ell_0\bar\ell=2D(C_s')t=3.30\,L^2 .
\end{equation}
The geometric mean of the two lengths is therefore $\sqrt{3.30}\times80$ nm $=145$ nm.

If $D$ depended on $x/\sqrt t$ instead, the diffusion equation would be linear in $C$. Lowering the surface value tenfold would lower the whole profile tenfold and leave its shape exponential. Annealing a second, initially undoped wafer at another surface concentration can thus tell the two descriptions apart. Reusing the first wafer would not give this simple test, because the dopant already in it would spoil the exponential shape in either case.

\section{Comparison of estimate and solution}

With $y=\ln(C_s/C)=x/L$, the ratio of estimate to exact result is
\begin{equation}
\frac{D_{\rm est}}{D}=\frac{2\max(1,y)}{1+y}.
\end{equation}
It is 2 at the surface, falls to 1 at $y=1$, and rises towards 2 in the far tail. The estimate is never too small and never more than a factor of two too large.

The exact flux shows where the factors come from. Equation \eqref{eq:flux} can be written as
\begin{equation}
J=\frac{x}{2t}\,C+\frac{L}{2t}\,C .
\end{equation}
A point of fixed concentration has $x\propto\sqrt t$ and moves at speed $x/(2t)$, not $x/t$. The first term is the flux that carries the profile forward at this speed, and it corrects the tail estimate by a factor of one half. The second term supplies the dopant that accumulates beyond $x$ because the profile also stretches as it advances. The rigid front omitted it. At the surface the first term vanishes and stretching accounts for the whole flux.

The surface estimate $a^2$ also has a meaning in the exact solution. It is the average of $D$ over concentration:
\begin{equation}
\frac1{C_s}\int_0^{C_s}D\,dC
=\frac{a^2}{2C_s}\left(C_s+C_s\right)=a^2 ,
\end{equation}
where each of the two terms of \eqref{eq:result} contributes $C_s$ to the integral.

\section{Where the result fails}

\subsection{The dilute limit}

The logarithm has no upper bound, whereas a real diffusivity has one. The law can hold over a finite range of concentration at most. Suppose that below $10^{16}$ cm$^{-3}$ the diffusivity stays at its value there, $9.96\times10^{-14}$ cm$^2$/s. The numerical solution then places the junction 4.0\% shallower, a shift of about 22 nm.

\subsection{A diffusivity that changes during the anneal}

Let $D$ carry a common factor $f(t)$, as it might if an excess of point defects decays. Defining $d\tau=f\,dt$ removes the factor from the diffusion equation, so depths scale as $\sqrt\tau$ instead of $\sqrt t$. If $f$ falls linearly from 1 to $1/2$, its mean is 0.75 and
\begin{equation}
\frac{x_j(f)}{x_j}=\sqrt{0.75}=0.866 .
\end{equation}
The junction is 13.4\% shallower, or about 74 nm. The profile at any one moment is still exponential. It is the $\sqrt t$ growth that is lost, so the premise must be checked at several times.

\subsection{Built-in field and charged defects}

Ionized donors produce a field that acts on the donors themselves. Assume local neutrality, nondegenerate electrons and a negligible background. With $n_i$ the intrinsic density, $n-n_i^2/n=C$ gives
\begin{equation}
n=\frac{C+R}{2},\qquad R=\sqrt{C^2+4n_i^2}.
\end{equation}
Electrons in equilibrium obey $n\propto e^{q\phi/kT}$, so the field is $-(kT/q)\,\partial\ln n/\partial x$. By the Einstein relation, it adds the donor flux $-DC\,\partial\ln n/\partial x$. The total flux is $-hD\,\partial C/\partial x$, with
\begin{equation}
h=1+\frac Cn\frac{dn}{dC}=1+\frac CR ,
\end{equation}
because $dn/dC=(1+C/R)/2=n/R$.

For a rough $n_i=7\times10^{18}$ cm$^{-3}$ at 1000~$^\circ$C, $h=1.07$ at the surface. If diffusion proceeds wholly through singly negative defects, whose density is proportional to $n$, there is another factor $n/n_i=1.07$. Both factors tend to 1 in the tail. Applied together to the logarithmic law, they deepen the junction by 0.5\%.

\subsection{Furnace temperature}

For a rough activation energy $E=3.7$ eV, $D\propto e^{-E/kT}$ and depth varies as $\sqrt D$. A furnace 5 K too hot changes the depth by the factor
\begin{equation}
\exp\left[\frac{E}{2k}\left(\frac1{1273\ {\rm K}}-\frac1{1278\ {\rm K}}\right)\right]=1.07,
\end{equation}
which is 38 nm. This exceeds the effect of the field and of the assumed ceiling on $D$.

\subsection{Relation to phosphorus in silicon}

The exponential profile is an assumption of the problem, not a measured phosphorus profile. The intrinsic diffusivity of phosphorus in silicon at 1000~$^\circ$C is roughly $10^{-14}$ cm$^2$/s, comparable with the surface value used here. All concentrations in the example lie below $n_i$, however, and there the equilibrium diffusivity of phosphorus is nearly constant. Its profile would be close to the complementary error function. The eightfold rise of $D$ from the surface to the junction would need another cause, such as an excess of point defects, and $D$ need not then be a function of concentration alone. Phosphorus can, however, be introduced at much higher surface concentrations, $10^{20}$ cm$^{-3}$ or more. The profile can then have a flat region near the surface, followed by a fast tail that excess self-interstitials can produce. At such concentrations the field and charged defects make $D$ rise with concentration, opposite to the logarithmic law. At $10^{20}$ cm$^{-3}$ the expressions above give $n/n_i\approx14$ and $h\approx2$. The combined factor in $D$ would be near 30 if singly negative defects carried all the diffusion, and less if neutral defects carry the rest. Doubly negative defects, left out here, would add a part that grows as $(n/n_i)^2$, and degeneracy makes all these values rough. The logarithmic law therefore describes the assumed exponential profile and is not a general law for phosphorus.

\section*{Calculated quantities}
\begin{verbatim}
surface concentration Cs = 1.0e+18 cm^-3
background concentration = 1.0e+15 cm^-3
anneal time = 1800 s, temperature = 1273.15 K
decay length L = 80.0 nm
profile constant a = 1.8856e-07 cm/sqrt(s)
surface diffusivity a^2/2 = 1.7778e-14 cm^2/s
rise of D per decade = 4.0935e-14 cm^2/s
C = 1e+18 cm^-3: depth 0.0 nm, inverted D 1.7778e-14 cm^2/s, D/D_surface 1.000
C = 1e+17 cm^-3: depth 184.2 nm, inverted D 5.8713e-14 cm^2/s, D/D_surface 3.303
C = 1e+16 cm^-3: depth 368.4 nm, inverted D 9.9647e-14 cm^2/s, D/D_surface 5.605
C = 1e+15 cm^-3: depth 552.6 nm, inverted D 1.4058e-13 cm^2/s, D/D_surface 7.908
junction depth = 552.6 nm
dose = 8.000e+12 cm^-2
surface flux at end = 2.222e+09 cm^-2 s^-1
equal-dose constant D = 2.7925e-14 cm^2/s
equal-dose constant-D junction = 329.9 nm
forward-solved junction = 552.71 nm
junction shift on halving mesh = -0.242 nm
largest error of ln C to depth 9 L = 1.6e-03
surface Cs: decay length near surface = 80.0 nm
surface Cs: decay length deep = 80.0 nm
surface Cs/10: decay length near surface = 156.8 nm
surface Cs/10: decay length deep = 88.6 nm
rough intrinsic density = 7.0e+18 cm^-3
field factor at surface = 1.071
n/n_i at surface = 1.074
junction shift, field and charged defects = +0.54 %
junction shift, D capped below 1e16 cm^-3 = -4.01 %
junction shift, D factor falling to 1/2 = -13.39 %
rough activation energy = 3.7 eV, furnace error = 5 K
junction shift, furnace error = +6.82 %
\end{verbatim}
